# Ion-Neutral Synergy and the Harmonic Etch-Rate Law from a Site Balance: a program that tests the result

```python
# Result under test: ion-assisted etching with a first-order site balance has
#     1/R = 1/(Y*Gi) + nu/(s*Gn),
# R  : substrate atoms removed per area and time (steady state)
# Gi, Gn : ion and radical fluxes;  s : sticking probability on an empty site
# Y  : atoms removed per ion at full coverage, Y = A*(sqrt(E)-sqrt(Eth))
# nu : radicals carried away per removed atom;  theta : radical coverage
# sigma : adsorption sites per area;  n : atomic density of the solid
# Extensions: spontaneous etching k*theta, bare-site sputtering Y0*Gi*(1-theta),
# and removal quadratic in theta as a case where the harmonic law must fail.
import random
import numpy as np
from scipy.constants import physical_constants, angstrom
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

ion_flux, radical_flux = 1.0, 20.0       # 1/(angstrom^2 s)
stick, nu = 0.2, 3
site_density, atom_density = 0.1, 0.05   # 1/angstrom^2, 1/angstrom^3
yield_slope, energy, threshold = 0.2, 100.0, 16.0   # eV^-1/2, eV, eV


def ion_yield(e, slope=yield_slope, e_th=threshold):
    return slope * (np.sqrt(e) - np.sqrt(e_th)) if e > e_th else 0.0


def harmonic_rate(ion_limit, radical_limit):
    return 1.0 / (1.0 / ion_limit + 1.0 / radical_limit)


def balance_root(supply, removal, order=1):
    """Coverage at which radical gain and loss cancel, found numerically."""
    return brentq(lambda c: supply * (1 - c) - nu * removal * c**order,
                  0.0, 1.0, xtol=1e-15, rtol=1e-14)


def numeric_rate(supply, removal, order=1):
    return removal * balance_root(supply, removal, order)**order


Y = ion_yield(energy)
a, b = stick * radical_flux, Y * ion_flux
theta = a / (a + nu * b)
tau = site_density / (a + nu * b)
R = harmonic_rate(b, a / nu)
velocity = R / atom_density

print(f"ion flux {ion_flux:.1f}, radical flux {radical_flux:.1f} 1/(A^2 s)")
print(f"sticking {stick:.2f}, radicals per removed atom {nu}")
print(f"site density {site_density:.2f} 1/A^2, atom density {atom_density:.2f} 1/A^3")
print(f"ion energy {energy:.0f} eV, threshold {threshold:.0f} eV")
print(f"yield slope A {yield_slope:.2f} eV^-1/2, full-coverage yield Y {Y:.3f}")
print(f"radical supply a = s*Gn {a:.3f} 1/(A^2 s)")
print(f"ion-limited rate b {b:.4f} 1/(A^2 s)")
print(f"radical-limited rate a/nu {a/nu:.4f} 1/(A^2 s)")
print(f"steady coverage {theta:.4f}")
print(f"steady removal rate R {R:.4f} 1/(A^2 s)")
print(f"response time tau {1e3*tau:.2f} ms")
print(f"crossover flux ratio nu*Y/s {nu*Y/stick:.2f}")


# Site-resolved random impacts: no rate equation is used here.
def simulate(flux_ratio, sites=2000, ions=60000, burn=3000, seed=7):
    rng = random.Random(seed)
    draw = rng.random
    filled = [False] * sites
    count, seen, coverage_sum, removed = 0, 0, 0.0, 0
    p_ion = 1.0 / (1.0 + stick * flux_ratio)   # ions vs sticking attempts
    whole = int(Y)
    part = Y - whole
    while seen < ions + burn:
        site = int(draw() * sites)
        if draw() >= p_ion:
            if not filled[site]:
                filled[site] = True
                count += 1
            continue
        seen += 1
        if seen > burn:
            coverage_sum += count / sites
        if filled[site]:
            atoms = whole + (draw() < part)
            atoms = min(atoms, count // nu)
            needed = nu * atoms
            while needed:
                if filled[site]:
                    filled[site] = False
                    count -= 1
                    needed -= 1
                site = int(draw() * sites)
            if seen > burn:
                removed += atoms
    return coverage_sum / ions, removed / ions


print("random-impact simulation: ratio Gn/Gi, coverage sim/formula, atoms per ion sim/formula")
for ratio in (5.0, 20.0, 100.0):
    sim_cov, sim_yield = simulate(ratio)
    cov = stick * ratio / (stick * ratio + nu * Y)
    per_ion = harmonic_rate(Y, stick * ratio / nu)
    print(f"  {ratio:5.0f}  {sim_cov:.3f} / {cov:.3f}   {sim_yield:.3f} / {per_ion:.3f}")
    # statistical error is below about one percent for these run lengths
    assert abs(sim_cov / cov - 1) < 0.03
    assert abs(sim_yield / per_ion - 1) < 0.03

# Transient from a clean surface, and finite dose after radicals are switched off.
t_probe = 0.010
run = solve_ivp(lambda t, y: [(a * (1 - y[0]) - nu * b * y[0]) / site_density],
                (0, t_probe), [0.0], rtol=1e-10, atol=1e-12)
cov_probe = theta * (1 - np.exp(-t_probe / tau))
assert abs(run.y[0, -1] - cov_probe) < 1e-7
off = solve_ivp(lambda t, y: [-nu * b * y[0] / site_density, b * y[0]],
                (0, 1.0), [theta, 0.0], rtol=1e-10, atol=1e-13)
dose = site_density * theta / nu
assert abs(off.y[1, -1] / dose - 1) < 1e-6
print(f"coverage {1e3*t_probe:.0f} ms after start on clean surface {cov_probe:.4f}")
print(f"atoms removed after radicals are switched off {dose:.5f} 1/A^2")
print(f"depth removed after radicals are switched off {dose/atom_density:.3f} A")

# Harmonic law and its bounds over many orders of magnitude.
rng = np.random.default_rng(3)
for supply, removal in 10.0**rng.uniform(-3, 3, (300, 2)):
    found = numeric_rate(supply, removal)
    smaller = min(removal, supply / nu)
    assert abs(found / harmonic_rate(removal, supply / nu) - 1) < 1e-7
    assert 0.5 * smaller * (1 - 1e-7) <= found < smaller
assert numeric_rate(0.0, b) == 0.0 and numeric_rate(a, 0.0) == 0.0
assert abs(balance_root(stick * (nu * Y / stick) * ion_flux, b) - 0.5) < 1e-10

# Logarithmic sensitivities by central differences of numerical roots.
h = 1e-4
up, down = np.exp(h), np.exp(-h)
sens_ion = np.log(numeric_rate(a, b * up) / numeric_rate(a, b * down)) / (2 * h)
sens_rad = np.log(numeric_rate(a * up, b) / numeric_rate(a * down, b)) / (2 * h)
assert abs(sens_ion - theta) < 1e-6 and abs(sens_rad - (1 - theta)) < 1e-6
print(f"sensitivity of ln R to ln(ion flux) {sens_ion:.4f}, to ln(radical flux) {sens_rad:.4f}")

print("flux-ratio scan at fixed ion flux: Gn/Gi, coverage, velocity (A/s)")
for ratio in (2, 10, 20, 50, 200, 1000):
    supply = stick * ratio * ion_flux
    print(f"  {ratio:5d}  {balance_root(supply, b):.3f}  {numeric_rate(supply, b)/atom_density:.2f}")
print("energy scan at fixed fluxes: E (eV), Y, coverage, velocity (A/s)")
for e in (25, 49, 100, 196, 400):
    y_e = ion_yield(e)
    rate_e = numeric_rate(a, y_e * ion_flux)
    print(f"  {e:4d}  {y_e:.2f}  {balance_root(a, y_e*ion_flux):.3f}  {rate_e/atom_density:.2f}")
print(f"radical-limited velocity at these fluxes {a/nu/atom_density:.2f} A/s")

# Gain over the sum of separate rates, with both background channels present.
Y0 = 0.1


def full_rate(supply, ions, k):
    c = balance_root(supply, Y * ions + k)
    return (Y * ions + k) * c + Y0 * ions * (1 - c)


print(f"background case: bare-site sputter yield Y0 {Y0:.2f}; rates in 1/(A^2 s)")
gains = []
for k in (0.05, 20.0):
    both = full_rate(a, ion_flux, k)
    ions_only = full_rate(0.0, ion_flux, k)
    radicals_only = full_rate(a, 0.0, k)
    gain = both - ions_only - radicals_only
    cov_no_ions = a / (a + nu * k)
    cov_both = a / (a + nu * (b + k))
    assert abs(gain - cov_both * ion_flux * (Y * cov_no_ions - Y0)) < 1e-10
    gains.append(gain)
    print(f"  k {k:.2f}: both {both:.4f}, ions only {ions_only:.4f}, radicals only {radicals_only:.4f}")
    print(f"    theta0 {cov_no_ions:.4f}, theta {cov_both:.4f}, Y*theta0 {Y*cov_no_ions:.4f}, gain {gain:.5f}")
assert gains[0] > 0 > gains[1]

# Removal quadratic in coverage keeps the limits but not the harmonic law.
assert abs(numeric_rate(1e8, b, 2) / b - 1) < 1e-6
assert abs(numeric_rate(a, 1e8, 2) / (a / nu) - 1) < 1e-3
equal_linear = numeric_rate(nu * b, b, 1) / b
equal_quadratic = numeric_rate(nu * b, b, 2) / b
assert abs(equal_linear - 0.5) < 1e-10
assert abs(equal_quadratic - (3 - np.sqrt(5)) / 2) < 1e-10
bend = [sum(w / numeric_rate(a, b / x, order) for w, x in ((1, 1), (-2, 2), (1, 3)))
        for order in (1, 2)]
assert abs(bend[0]) < 1e-9 and abs(bend[1]) > 0.01
print(f"R/b at equal limits: linear removal {equal_linear:.4f}, quadratic {equal_quadratic:.4f}")
print(f"second difference of 1/R, quadratic removal {bend[1]:.4f} A^2 s")

# The same velocity evaluated entirely in atomic units.
bohr = physical_constants["atomic unit of length"][0] / angstrom
time_au = physical_constants["atomic unit of time"][0]
hartree = physical_constants["Hartree energy in eV"][0]
Y_au = ion_yield(energy / hartree, yield_slope * np.sqrt(hartree), threshold / hartree)
flux_to_au = bohr**2 * time_au
v_au = harmonic_rate(Y_au * ion_flux * flux_to_au,
                     stick * radical_flux * flux_to_au / nu) / (atom_density * bohr**3)
speed_au = physical_constants["atomic unit of velocity"][0]
assert abs(v_au * speed_au / angstrom / velocity - 1) < 1e-7
print(f"etch velocity {velocity:.3f} A/s = {v_au:.4e} atomic units")
print("all tests passed")
```

Running it gives:

```
ion flux 1.0, radical flux 20.0 1/(A^2 s)
sticking 0.20, radicals per removed atom 3
site density 0.10 1/A^2, atom density 0.05 1/A^3
ion energy 100 eV, threshold 16 eV
yield slope A 0.20 eV^-1/2, full-coverage yield Y 1.200
radical supply a = s*Gn 4.000 1/(A^2 s)
ion-limited rate b 1.2000 1/(A^2 s)
radical-limited rate a/nu 1.3333 1/(A^2 s)
steady coverage 0.5263
steady removal rate R 0.6316 1/(A^2 s)
response time tau 13.16 ms
crossover flux ratio nu*Y/s 18.00
random-impact simulation: ratio Gn/Gi, coverage sim/formula, atoms per ion sim/formula
      5  0.219 / 0.217   0.259 / 0.261
     20  0.528 / 0.526   0.629 / 0.632
    100  0.848 / 0.847   1.015 / 1.017
coverage 10 ms after start on clean surface 0.2802
atoms removed after radicals are switched off 0.01754 1/A^2
depth removed after radicals are switched off 0.351 A
sensitivity of ln R to ln(ion flux) 0.5263, to ln(radical flux) 0.4737
flux-ratio scan at fixed ion flux: Gn/Gi, coverage, velocity (A/s)
      2  0.100  2.40
     10  0.357  8.57
     20  0.526  12.63
     50  0.735  17.65
    200  0.917  22.02
   1000  0.982  23.58
energy scan at fixed fluxes: E (eV), Y, coverage, velocity (A/s)
    25  0.20  0.870  3.48
    49  0.60  0.690  8.28
   100  1.20  0.526  12.63
   196  2.00  0.400  16.00
   400  3.20  0.294  18.82
radical-limited velocity at these fluxes 26.67 A/s
background case: bare-site sputter yield Y0 0.10; rates in 1/(A^2 s)
  k 0.05: both 0.6935, ions only 0.1000, radicals only 0.0482
    theta0 0.9639, theta 0.5161, Y*theta0 1.1566, gain 0.54536
  k 20.00: both 1.3485, ions only 0.1000, radicals only 1.2500
    theta0 0.0625, theta 0.0592, Y*theta0 0.0750, gain -0.00148
R/b at equal limits: linear removal 0.5000, quadratic 0.3820
second difference of 1/R, quadratic removal -0.0412 A^2 s
etch velocity 12.632 A/s = 5.7739e-16 atomic units
all tests passed
```
